**Kramers classes of two-electron integrals and Kramers-restricted MP2**

With barred partners defined by time reversal, $\phi_{\bar p}=K\phi_p$ and $K^2=-1$, the 16 bar patterns of Coulomb integrals $(pq|rs)$ form 4 classes. The MP2 list $(ai|bj)$ forms 6 classes and the antisymmetrized integrals $\langle ab\|ij\rangle$ form 5, where $i,j$ label occupied and $a,b$ virtual Kramers pairs. The program asserts the pointwise charge and current relations for random four-component spinors, finds the classes by comparing sorted magnitudes, and counts real parameters by numerical rank. For HSOH in the STO-3G basis it solves the Dirac–Hartree–Fock equations and asserts that the five-class MP2 energy equals the plain sum over spinors, also after the partners are rotated within each pair. It further asserts that the result approaches nonrelativistic MP2 when the speed of light is made ten times larger, and that odd-bar MP2 integrals vanish for planar H₂S with mirror-adapted partners. The output shows an HSOH correlation energy of −0.067527 hartree by each of the three summations. It also shows that the separate class contributions depend on the choice of partners, while their sum does not.

## Numerical check

```python
"""Kramers symmetry of two-electron integrals and Kramers-restricted MP2.

Result under test: with bar(p) = K p (K = time reversal, K^2 = -1) the 16 bar
patterns of Coulomb integrals (pq|rs) form 4 classes; the MP2 list (ai|bj)
forms 6 classes; the antisymmetrized <ab||ij> form 5 classes, and
 E2 = sum_{abij} [ |<ab||ij>|^2/2 + |<ab||i-j->|^2/2 + |<ab-||ij->|^2
                 + |<ab||ij->|^2 + |<ab-||ij>|^2 ] / (e_i + e_j - e_a - e_b)
where a minus after a letter marks a barred partner, i,j are occupied and a,b
virtual Kramers pairs, e are pair energies. (pq|rs) is in charge-cloud order.
L and S denote large and small components; atomic units inside the program.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.linalg import block_diag
from pyscf import gto, scf, mp

rng = np.random.default_rng(7)
PATTERNS = list(itertools.product((0, 1), repeat=4))

# ---------- random four-component spinors on a set of points ----------
flip = np.array([[0, -1], [1, 0]], dtype=complex)      # -i sigma_y
U4 = np.kron(np.eye(2), flip)
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
alpha = [np.kron(pauli[0], s) for s in pauli]


def random_complex(*shape):
    return rng.normal(size=shape) + 1j * rng.normal(size=shape)


def model_spinors(npts, n, kramers=True):
    """Unbarred spinors 0..n-1, then partners n..2n-1."""
    phi = random_complex(npts, 4, n)
    if kramers:
        partner = np.einsum('cd,xdp->xcp', U4, phi.conj())
    else:
        partner = random_complex(npts, 4, n)
    return np.concatenate([phi, partner], axis=2)


def clouds(psi, matrix):
    return np.einsum('xcp,cd,xdq->xpq', psi.conj(), matrix, psi, optimize=True)


def contract(density, kernel):
    m = density.shape[1]
    flat = density.reshape(len(density), -1)
    return (flat.T @ kernel @ flat).reshape(m, m, m, m)


def symmetric_kernel(npts):
    g = rng.normal(size=(npts, npts))
    return g + g.T


def find_classes(blocks):
    """Group patterns whose sorted lists of magnitudes coincide."""
    groups = []
    for pattern, block in blocks.items():
        signature = np.sort(np.abs(block).ravel())
        for reference, members in groups:
            if np.allclose(signature, reference, rtol=1e-8,
                           atol=1e-9 * reference.max()):
                members.append(pattern)
                break
        else:
            groups.append((signature, [pattern]))
    return [members for _, members in groups]


npts, n = 40, 4
psi = model_spinors(npts, n)
rho = clouds(psi, np.eye(4))
cur = [clouds(psi, a) for a in alpha]
u, b = slice(0, n), slice(n, 2 * n)
swap = (0, 2, 1)
assert np.allclose(rho[:, b, b], rho[:, u, u].transpose(swap))
assert np.allclose(rho[:, u, b], -rho[:, u, b].transpose(swap))
for j in cur:
    assert np.allclose(j[:, b, b], -j[:, u, u].transpose(swap))
    assert np.allclose(j[:, u, b], j[:, u, b].transpose(swap))

kernel = symmetric_kernel(npts)
coulomb = contract(rho, kernel)
gaunt = -sum(contract(j, kernel) for j in cur)
occ_model, vir_model = np.array([0, 1]), np.array([2, 3])


def general_blocks(eri):
    return {p: eri[np.ix_(*[np.arange(n) + n * k for k in p])]
            for p in PATTERNS}


def mp2_blocks(eri):
    base = (vir_model, occ_model, vir_model, occ_model)
    return {p: eri[np.ix_(*[x + n * k for x, k in zip(base, p)])]
            for p in PATTERNS}


def antisymmetrized_blocks(eri):
    anti = eri - eri.transpose(0, 3, 2, 1)
    return mp2_blocks(anti)


def sizes(classes):
    return sorted((len(c) for c in classes), reverse=True)


def even_count(classes):
    return sum(sum(c[0]) % 2 == 0 for c in classes)


cls_general = find_classes(general_blocks(coulomb))
cls_gaunt = find_classes(general_blocks(coulomb + gaunt))
cls_mp2 = find_classes(mp2_blocks(coulomb))
cls_anti = find_classes(antisymmetrized_blocks(coulomb))
cls_mp2_gaunt = find_classes(mp2_blocks(coulomb + gaunt))
cls_anti_gaunt = find_classes(antisymmetrized_blocks(coulomb + gaunt))
assert sizes(cls_general) == [8, 4, 2, 2]
assert sizes(cls_gaunt) == [8, 2, 2, 2, 2]
assert sizes(cls_mp2) == sizes(cls_mp2_gaunt) == [4, 4, 2, 2, 2, 2]
assert sizes(cls_anti) == sizes(cls_anti_gaunt) == [4, 4, 4, 2, 2]
for group in (cls_general, cls_mp2, cls_anti):
    assert all(len({sum(p) % 2 for p in c}) == 1 for c in group)


def real_parameters(n_pairs, kramers, left, right, samples=300):
    """Dimension of the real space spanned by an integral list."""
    spinors = model_spinors(npts, n_pairs, kramers)
    density = clouds(spinors, np.eye(4))
    rows = []
    for _ in range(samples):
        e = contract(density, symmetric_kernel(npts))
        e = e[np.ix_(left, right, left, right)].ravel()
        rows.append(np.concatenate([e.real, e.imag]))
    s = np.linalg.svd(np.array(rows), compute_uv=False)
    return int((s > 1e-9 * s[0]).sum())


every = list(range(4))                         # two Kramers pairs
rank_gen = real_parameters(2, True, every, every)
rank_gen_free = real_parameters(2, False, every, every)
vir_idx, occ_idx = [2, 5], [0, 1, 3, 4]        # one virtual, two occupied pairs
rank_mp2 = real_parameters(3, True, vir_idx, occ_idx)
rank_mp2_free = real_parameters(3, False, vir_idx, occ_idx)


def triangle(m):
    return m * (m + 1) // 2


assert rank_gen == triangle(2 * (2 * 2 - 1))
assert rank_gen_free == triangle(4 * 2**2)
assert rank_mp2 == triangle(4 * 2)
assert rank_mp2_free == 2 * rank_mp2


# ---------- four-component molecular calculation ----------
class Molecule:
    def __init__(self, atoms, mirror_z=False):
        self.mol = mol = gto.M(atom=atoms, basis='sto-3g', unit='Angstrom',
                               verbose=0)
        ca, cb = mol.sph2spinor_coeff()
        spin_map = np.vstack([ca, cb])
        self.n2 = spin_map.shape[1]
        inverse = np.linalg.inv(spin_map)
        # time reversal of basis spinors, from (f, g) -> (-g*, f*)
        self.tr = inverse @ np.vstack([-cb.conj(), ca.conj()])
        s_real = mol.intor('int1e_ovlp')
        self.s = mol.intor('int1e_ovlp_spinor')
        assert np.allclose(self.s, ca.conj().T @ s_real @ ca
                           + cb.conj().T @ s_real @ cb, atol=1e-10)
        parity = np.ones(len(s_real))
        if mirror_z:
            parity = np.array([-1. if lab[3] == 'z' else 1.
                               for lab in mol.ao_labels(fmt=None)])
        ps = parity[:, None] * s_real
        self.label_op = ca.conj().T @ ps @ ca - cb.conj().T @ ps @ cb
        self.v = mol.intor('int1e_nuc_spinor')
        self.t = mol.intor('int1e_spsp_spinor') * 0.5
        self.w = mol.intor('int1e_spnucsp_spinor')
        self.llll = np.ascontiguousarray(mol.intor('int2e_spinor'))
        self.ssll = np.ascontiguousarray(mol.intor('int2e_spsp1_spinor'))
        self.ssss = np.ascontiguousarray(mol.intor('int2e_spsp1spsp2_spinor'))
        self.rhf = scf.RHF(mol)
        self.rhf.conv_tol = 1e-11
        self.rhf.kernel()
        assert self.rhf.converged
        half = self.rhf.make_rdm1() / 2
        self.guess = inverse @ block_diag(half, half) @ inverse.conj().T

    def solve(self, c):
        """Dirac-Hartree-Fock with the full Coulomb interaction."""
        m, ne = self.n2, self.mol.nelectron
        k2 = 1 / (4 * c**2)
        self.ll, self.sl, self.ss = (self.llll, self.ssll * k2,
                                     self.ssss * k2**2)
        h = np.block([[self.v, self.t], [self.t, self.w * k2 - self.t]])
        s_small = self.t / (2 * c**2)
        self.s4 = block_diag(self.s, s_small)
        x = block_diag(*[np.linalg.inv(np.linalg.cholesky(a)).conj().T
                         for a in (self.s, s_small)])
        d = np.zeros((2 * m, 2 * m), complex)
        d[:m, :m] = self.guess
        focks, errors, converged = [], [], False
        for cycle in range(80):
            dll, dls, dss = d[:m, :m], d[:m, m:], d[m:, m:]
            f_ll = (np.einsum('ijkl,lk->ij', self.ll, dll)
                    + np.einsum('klij,lk->ij', self.sl, dss)
                    - np.einsum('ilkj,lk->ij', self.ll, dll))
            f_ss = (np.einsum('ijkl,lk->ij', self.sl, dll)
                    + np.einsum('ijkl,lk->ij', self.ss, dss)
                    - np.einsum('ilkj,lk->ij', self.ss, dss))
            f_ls = -np.einsum('kjil,lk->ij', self.sl, dls)
            f = h + np.block([[f_ll, f_ls], [f_ls.conj().T, f_ss]])
            energy = 0.5 * np.einsum('ij,ji->', h + f, d).real
            fds = f @ d @ self.s4
            err = x.conj().T @ (fds - fds.conj().T) @ x
            if cycle > 0:
                if np.abs(err).max() < 1e-7:
                    converged = True
                    break
                focks, errors = (focks + [f])[-8:], (errors + [err])[-8:]
                q = len(focks)
                bmat = np.zeros((q + 1, q + 1))
                bmat[:q, :q] = [[np.vdot(e1, e2).real for e2 in errors]
                                for e1 in errors]
                bmat[:q, :q] /= bmat[q - 1, q - 1]
                bmat[q, :q] = bmat[:q, q] = 1
                rhs = np.zeros(q + 1)
                rhs[q] = 1
                weights = np.linalg.lstsq(bmat, rhs, rcond=1e-14)[0][:q]
                f = sum(wt * fk for wt, fk in zip(weights, focks))
            e, y = np.linalg.eigh(x.conj().T @ f @ x)
            mo = x @ y
            occ = mo[:, m:m + ne]
            d = occ @ occ.conj().T
        assert converged
        self.e_tot, self.density = energy + self.mol.energy_nuc(), d
        e, y = np.linalg.eigh(x.conj().T @ f @ x)
        self.e, self.mo = e[m:], (x @ y)[:, m:]        # positive-energy part
        return self

    def reverse(self, coeff):
        m = self.n2
        return np.vstack([self.tr @ coeff[:m].conj(),
                          self.tr @ coeff[m:].conj()])

    def kramers_basis(self):
        """Unbarred member: upper eigenvector of a time-odd operator."""
        m, unbarred, leak = self.n2, [], 0.0
        for k in range(0, m, 2):
            pair = self.mo[:, k:k + 2]
            q = pair[:m].conj().T @ self.label_op @ pair[:m]
            phi = pair @ np.linalg.eigh(q)[1][:, -1]
            image = self.reverse(phi[:, None])[:, 0]
            inside = np.linalg.norm(pair.conj().T @ self.s4 @ image)
            overlap = abs(phi.conj() @ self.s4 @ image)
            leak = max(leak, abs(1 - inside), overlap)
            unbarred.append(phi)
        assert leak < 1e-6
        return np.array(unbarred).T, self.e.reshape(-1, 2).mean(axis=1)

    def vovo(self, cv, co):
        m = self.n2

        def pairs(v, o):
            return np.einsum('ma,ni->mnai', v.conj(), o).reshape(m * m, -1)
        pl, ps = pairs(cv[:m], co[:m]), pairs(cv[m:], co[m:])
        mixed = ps.T @ self.sl.reshape(m * m, -1) @ pl
        g = (pl.T @ self.ll.reshape(m * m, -1) @ pl + mixed + mixed.T
             + ps.T @ self.ss.reshape(m * m, -1) @ ps)
        nv, no = cv.shape[1], co.shape[1]
        return g.reshape(nv, no, nv, no)

    def plain_mp2(self):
        """Sum over all spinors, without Kramers adaptation."""
        ne = self.mol.nelectron
        g = self.vovo(self.mo[:, ne:], self.mo[:, :ne])
        anti = g - g.transpose(0, 3, 2, 1)
        return 0.25 * (np.abs(anti)**2
                       / denominator(self.e[ne:], self.e[:ne])).sum()

    def pattern_blocks(self, unbarred):
        no = self.mol.nelectron // 2
        o, v = unbarred[:, :no], unbarred[:, no:]
        g = self.vovo(np.hstack([v, self.reverse(v)]),
                      np.hstack([o, self.reverse(o)]))
        nv = v.shape[1]
        dims = (nv, no, nv, no)
        return {p: g[tuple(slice(k * d, (k + 1) * d)
                           for k, d in zip(p, dims))] for p in PATTERNS}


def denominator(ev, eo):
    return (eo[None, :, None, None] + eo[None, None, None, :]
            - ev[:, None, None, None] - ev[None, None, :, None])


SIX = {'(ai|bj)': (0, 0, 0, 0), '(ai|b-j-)': (0, 0, 1, 1),
       '(ai-|bj-)': (0, 1, 0, 1), '(ai-|b-j)': (0, 1, 1, 0),
       '(ai|bj-)': (0, 0, 0, 1), '(ai|b-j)': (0, 0, 1, 0)}
FIVE = ['<ab||ij>', '<ab||i-j->', '<ab-||ij->', '<ab||ij->', '<ab-||ij>']


def class_energies(blocks, ev, eo):
    """Five contributions, built only from the six representative lists."""
    g1, g2, g3, g4, g5, g6 = [blocks[p] for p in SIX.values()]
    swap_occ, swap_vir = (0, 3, 2, 1), (2, 1, 0, 3)
    amplitudes = [g1 - g1.transpose(swap_occ), g3 - g3.transpose(swap_occ),
                  g2 - g4.transpose(swap_occ), g5 - g5.transpose(swap_vir),
                  g6 - g6.transpose(swap_occ)]
    d = denominator(ev, eo)
    return np.array([wt * (np.abs(x)**2 / d).sum()
                     for wt, x in zip((.5, .5, 1, 1, 1), amplitudes)])


c_light = 1 / constants.fine_structure
geometry = 'S 0 0 0; O 0 0 1.7; H 1.3 0 0; H 0 1.0 1.7'
hsoh = Molecule(geometry)
e2_nr = mp.MP2(hsoh.rhf).kernel()[0]

hsoh.solve(10 * c_light)
e2_slow_limit = hsoh.plain_mp2()
assert abs(e2_slow_limit - e2_nr) < 2e-5

hsoh.solve(c_light)
e2_plain = hsoh.plain_mp2()
unbarred, pair_e = hsoh.kramers_basis()
no = hsoh.mol.nelectron // 2
nv = len(pair_e) - no
blocks = hsoh.pattern_blocks(unbarred)
for p in PATTERNS:
    complement = tuple(1 - k for k in p)
    assert np.allclose(blocks[complement], (-1)**sum(p) * blocks[p].conj(),
                       atol=1e-9)
N = nv * no
for p in ((0, 0, 1, 1), (0, 1, 1, 0)):
    matrix = blocks[p].reshape(N, N)
    assert np.allclose(matrix, matrix.conj().T, atol=1e-9)
parts = class_energies(blocks, pair_e[no:], pair_e[:no])
assert abs(parts.sum() - e2_plain) < 1e-8

# another choice of partners inside every Kramers pair
angle = rng.uniform(0.3, 1.2, size=no + nv)
phase = np.exp(1j * rng.uniform(0, 2 * np.pi, size=no + nv))
rotated = (unbarred * np.cos(angle)
           + hsoh.reverse(unbarred) * (np.sin(angle) * phase))
parts_rot = class_energies(hsoh.pattern_blocks(rotated),
                           pair_e[no:], pair_e[:no])
assert abs(parts_rot.sum() - e2_plain) < 1e-8
assert np.abs(parts_rot - parts).max() > 1e-4

# planar molecule: partners sorted by the mirror plane z = 0
h2s = Molecule('S 0 0 0; H 1.3 0 0; H 0 1.3 0', mirror_z=True).solve(c_light)
library_energy = np.real(scf.DHF(h2s.mol).energy_tot(dm=h2s.density))
assert abs(library_energy - h2s.e_tot) < 1e-6
flat_blocks = h2s.pattern_blocks(h2s.kramers_basis()[0])
odd_max = max(np.abs(flat_blocks[p]).max() for p in PATTERNS if sum(p) % 2)
even_min = min(np.abs(flat_blocks[p]).max() for p in PATTERNS
               if sum(p) % 2 == 0)
assert odd_max < 1e-8 and even_min > 1e-4

# ---------- printed results ----------
print('Classes among 16 bar patterns (number; sizes):')
print(' general, Coulomb:', len(cls_general), sizes(cls_general))
print(' general, Coulomb+Gaunt:', len(cls_gaunt), sizes(cls_gaunt))
print(' MP2 list (ai|bj):', len(cls_mp2), sizes(cls_mp2))
print(' antisymmetrized <ab||ij>:', len(cls_anti), sizes(cls_anti))
print('Classes with an even number of bars (general, MP2, antisym.):',
      even_count(cls_general), even_count(cls_mp2), even_count(cls_anti))
print('Real parameters by rank, with / without time reversal:')
print(' general list, 2 pairs:', rank_gen, '/', rank_gen_free)
print(' MP2 list, 1 virtual and 2 occupied pairs:', rank_mp2, '/',
      rank_mp2_free)
print('HSOH, STO-3G, coordinates in angstrom:', geometry)
print(f'speed of light: {c_light:.6f} a.u.')
print('occupied pairs, virtual pairs, N = product:', no, nv, N)
print('real parameters in MP2 list, with / without time reversal:',
      triangle(4 * N), '/', 2 * triangle(4 * N))
print(f'Dirac-Hartree-Fock energy: {hsoh.e_tot:.6f} hartree')
print(f'nonrelativistic HF energy: {hsoh.rhf.e_tot:.6f} hartree')
print(f'highest occupied pair energy: {pair_e[no - 1]:.6f} hartree')
print(f'lowest virtual pair energy: {pair_e[no]:.6f} hartree')
print('Largest magnitude in each MP2 integral class (hartree):')
for name, p in SIX.items():
    print(f' {name:10s} {np.abs(blocks[p]).max():.3e}')
print('E2 by class (hartree): spin-axis partners | rotated partners')
for name, val, rot in zip(FIVE, parts, parts_rot):
    print(f' {name:11s} {val:.6e} | {rot:.6e}')
print(f'E2, sum of five classes: {parts.sum():.8f} hartree')
print(f'E2, five classes, rotated partners: {parts_rot.sum():.8f} hartree')
print(f'E2, plain sum over spinors: {e2_plain:.8f} hartree')
to_kj = (constants.physical_constants['Hartree energy'][0]
         * constants.N_A / 1000)
print(f'E2 converted: {parts.sum() * to_kj:.3f} kJ/mol')
print(f'E2, nonrelativistic: {e2_nr:.8f} hartree')
print(f'E2, four-component with 10 c: {e2_slow_limit:.8f} hartree')
print(f'E2 shift, c: {e2_plain - e2_nr:.3e} hartree')
print(f'E2 shift, 10 c: {e2_slow_limit - e2_nr:.3e} hartree')
print('Planar H2S, S-H 1.3 angstrom, angle 90 degrees:')
print(f' Dirac-Hartree-Fock energy: {h2s.e_tot:.6f} hartree')
print(f' largest odd-bar MP2 integral: {odd_max:.1e} hartree')
print(f' smallest of the even-pattern maxima: {even_min:.3e} hartree')
print('finished without a failed check')
```

Output:

```
Classes among 16 bar patterns (number; sizes):
 general, Coulomb: 4 [8, 4, 2, 2]
 general, Coulomb+Gaunt: 5 [8, 2, 2, 2, 2]
 MP2 list (ai|bj): 6 [4, 4, 2, 2, 2, 2]
 antisymmetrized <ab||ij>: 5 [4, 4, 4, 2, 2]
Classes with an even number of bars (general, MP2, antisym.): 3 4 3
Real parameters by rank, with / without time reversal:
 general list, 2 pairs: 21 / 136
 MP2 list, 1 virtual and 2 occupied pairs: 36 / 72
HSOH, STO-3G, coordinates in angstrom: S 0 0 0; O 0 0 1.7; H 1.3 0 0; H 0 1.0 1.7
speed of light: 137.035999 a.u.
occupied pairs, virtual pairs, N = product: 13 3 39
real parameters in MP2 list, with / without time reversal: 12246 / 24492
Dirac-Hartree-Fock energy: -469.032055 hartree
nonrelativistic HF energy: -468.112264 hartree
highest occupied pair energy: -0.272680 hartree
lowest virtual pair energy: 0.384549 hartree
Largest magnitude in each MP2 integral class (hartree):
 (ai|bj)    1.451e-01
 (ai|b-j-)  1.451e-01
 (ai-|bj-)  1.113e-02
 (ai-|b-j)  1.165e-02
 (ai|bj-)   1.283e-02
 (ai|b-j)   1.291e-02
E2 by class (hartree): spin-axis partners | rotated partners
 <ab||ij>    -5.575610e-03 | -2.234218e-03
 <ab||i-j->  -8.921111e-06 | -1.183077e-03
 <ab-||ij->  -6.172365e-02 | -5.015286e-02
 <ab||ij->   -7.845236e-05 | -6.084750e-03
 <ab-||ij>   -1.407346e-04 | -7.872463e-03
E2, sum of five classes: -0.06752737 hartree
E2, five classes, rotated partners: -0.06752737 hartree
E2, plain sum over spinors: -0.06752737 hartree
E2 converted: -177.293 kJ/mol
E2, nonrelativistic: -0.06741106 hartree
E2, four-component with 10 c: -0.06741224 hartree
E2 shift, c: -1.163e-04 hartree
E2 shift, 10 c: -1.180e-06 hartree
Planar H2S, S-H 1.3 angstrom, angle 90 degrees:
 Dirac-Hartree-Fock energy: -395.187395 hartree
 largest odd-bar MP2 integral: 1.7e-11 hartree
 smallest of the even-pattern maxima: 3.319e-02 hartree
finished without a failed check
```
